# Choosing the overlap threshold when reweighting thermodynamic factors over cluster-expansion uncertainty

In one example below, a trapped Monte Carlo chain would report an effective-sample fraction of 0.98, yet it would have seen a region holding only 19% of the probability it is meant to represent. In another, the reported fraction is only 0.12, and the thermodynamic factor comes out as 0.242 ± 0.012, in agreement with 0.243 ± 0.003 from a separate simulation. The first number looks safe and is not; the second looks alarming, but in that example it costs only precision. This guide explains why, and how to choose the setting involved: the minimum effective-sample fraction $K_{\min}$ at which a reweighted result is accepted.

## What is being computed

Take a binary alloy on a fixed fcc lattice of $N$ sites, with $\sigma_i=+1$ for a B atom and $-1$ for an A atom. The cluster expansion is

$$E=NV_0+V_pM+J_1S_1+J_2S_2+J_3S_3,\qquad M=\sum_i\sigma_i .$$

Here $S_1$ and $S_2$ sum $\sigma_i\sigma_j$ over first- and second-neighbour pairs, and $S_3$ sums $\sigma_i\sigma_j\sigma_k$ over nearest-neighbour triangles. Each cluster is counted once. Negative $J_1$ favours like neighbours.

The thermodynamic factor at B fraction $x$ is

$$\Phi=\frac{x(1-x)}{kT}\frac{d\Delta\mu}{dx},\qquad \Delta\mu=\mu_B-\mu_A=\frac{dg}{dx},$$

with $g$ the free energy per site. Since $\mu_B=g+(1-x)g'$, we have $d\mu_B/dx=(1-x)g''$, so $\Phi$ is also $d\ln a_B/d\ln x$, with $a_B$ the activity. In Darken's description it multiplies an average of the tracer diffusivities to give the interdiffusion coefficient. If those diffusivities and the correlation factor are held fixed, a relative uncertainty in $\Phi$ passes unchanged to that coefficient.

The simulation lets each site change between A and B, so that the composition fluctuates, and samples configurations with the weight $\exp[-(E-\Delta\mu N_B)/kT]$. Because $N_B=(N+M)/2$, this weight is, up to a constant,

$$q(\sigma)=e^{-\lambda\cdot S+hM},\qquad \lambda=\frac{J}{kT},\qquad h=\frac{\Delta\mu/2-V_p}{kT}.$$

Let $m=\langle M\rangle/N=2x-1$. Then $x(1-x)=(1-m^2)/4$ and $dx=dm/2$, while at fixed coefficients $d\Delta\mu=2kT\,dh$. The factors of two cancel:

$$\Phi=\frac{1-m^2}{4}\cdot\frac{2\,dh}{dm/2}=(1-m^2)\frac{dh}{dm}.$$

Differentiating $\langle M\rangle=\sum Mq/\sum q$ gives $d\langle M\rangle/dh=\langle M^2\rangle-\langle M\rangle^2$. Therefore

$$\Phi=\frac{(1-m^2)N}{\mathrm{Var}(M)} .$$

For an ideal solution the spins are independent, $\mathrm{Var}(M)=N(1-m^2)$ and $\Phi=1$. Clustering enlarges composition fluctuations and lowers $\Phi$.

Two consequences matter in use. First, $V_0$ cancels from the weights, and $V_p$ is absorbed in $h$, which is adjusted to the required composition. Their uncertainties do not affect $\Phi$ at fixed $x$. Secondly, $\mathrm{Var}(M)$ is positive in a finite cell, so this estimator cannot return the negative $\Phi$ of a homogeneous alloy inside a spinodal. If the histogram of $M$ has two peaks, the number describes a mixture of phases and should not be used as the $\Phi$ of one phase.

## Where the coefficient draws come from

Let $y$ hold the training energies per site, and let each row of $X$ hold $(1,M/N,S_1/N,S_2/N,S_3/N)$ for one structure. Assume independent Gaussian errors of known standard deviation $s$, and a Gaussian prior of zero mean and diagonal covariance $P$. For the coefficient vector $c$,

$$-2\ln p(c|y)=\frac{|y-Xc|^2}{s^2}+c^TP^{-1}c+\text{const}.$$

The quadratic part is $c^T\Sigma^{-1}c$ and the linear part is $-2c^TX^Ty/s^2$, where

$$\Sigma^{-1}=\frac{X^TX}{s^2}+P^{-1}.$$

Completing the square gives a Gaussian of covariance $\Sigma$ and mean $\bar c=\Sigma X^Ty/s^2$. To integrate out $V_0$ and $V_p$, keep the $J$ block of $\Sigma$ itself. Taking the $J$ block of $\Sigma^{-1}$ and inverting it would instead hold $V_0$ and $V_p$ fixed, and would understate the spread.

The example uses 40 synthetic energies on 16-site periodic cells, with $s=1.5$ meV/site. The prior standard deviations are 100 meV for $V_0$ and $V_p$ and 10 meV for each $J$. The results, in meV, are:

| | generating value | posterior |
|---|---|---|
| $J_1$ | −3.50 | −3.38 ± 0.19 |
| $J_2$ | −0.50 | −0.73 ± 0.29 |
| $J_3$ | 0.30 | 0.51 ± 0.16 |

The generating values lie within 1.4 posterior standard deviations. $V_0$ is off by 2.2 of its standard deviations, but it does not enter $\Phi$.

## Moving one simulation to another draw

A reference run at $(\lambda,h)$ serves a draw $(\lambda',h')$ if each sample receives the weight

$$w=e^{-\delta\lambda\cdot S+\delta h\,M},\qquad \delta\lambda=\lambda'-\lambda,\quad \delta h=h'-h.$$

An average in the new ensemble is $\langle A\rangle'=\langle wA\rangle/\langle w\rangle$. The shift $\delta h$ must restore the composition. To first order,

$$\delta\langle M\rangle=-\delta\lambda\cdot C_{SM}+\delta h\,C_{MM}=0
\;\Rightarrow\;\delta h=\frac{\delta\lambda\cdot C_{SM}}{C_{MM}},$$

where $C$ denotes covariances in the reference run. Newton steps then remove the remaining error, with the reweighted $\mathrm{Var}(M)$ as the slope.

This choice also helps the overlap. The variance of $\ln w$ is

$$\delta\lambda^TC_{SS}\delta\lambda-2\delta h\,\delta\lambda\cdot C_{SM}+\delta h^2C_{MM},$$

which is smallest at that same $\delta h$. Substitution gives

$$\mathrm{Var}(\ln w)=\delta\lambda^T\tilde C\,\delta\lambda,\qquad
\tilde C=C_{SS}-\frac{C_{SM}C_{SM}^T}{C_{MM}} .$$

To leading order, then, holding the composition fixed keeps the weights as even as a change of $h$ can make them. If the reference sits at the posterior mean, averaging over draws gives a mean variance $\mathrm{Tr}(\tilde C\Sigma_J)/(kT)^2$, where $\Sigma_J$ is the $J$ block. This can be evaluated before any draw is reweighted.

## What the effective-sample fraction measures

For $n$ independent samples the error of a reweighted average is

$$\hat A-\langle A\rangle'=\frac{\sum_i w_i(A_i-\langle A\rangle')}{\sum_i w_i}.$$

The terms of the numerator have zero mean. For large $n$ the denominator may be replaced by $n\langle w\rangle$, and the variance of the estimate is

$$\frac{\langle w^2(A-\langle A\rangle')^2\rangle}{n\langle w\rangle^2}
\approx\frac{\mathrm{Var}'(A)}{nK},\qquad K=\frac{\langle w\rangle^2}{\langle w^2\rangle}.$$

The last step assumes that the squared deviation of $A$, averaged with weight $w^2$, equals its variance in the new ensemble. Under that assumption $K$, the Kish fraction, is the fraction of the samples that still count, and the standard error is $1/\sqrt K$ times that of an equally long direct run in the new ensemble. $K$ describes uneven weights; it knows nothing of time correlation within a chain. Errors quoted here come from leaving out groups of independent chains, which includes both.

$K$ has a thermodynamic form. Write $\theta=(\lambda,h)$ and $Z(\theta)=\sum q$. Multiplying $q$ by $w$ moves the parameters to $\theta'$; multiplying by $w^2$ moves them to $\theta+2(\theta'-\theta)=2\theta'-\theta$. Hence $\langle w\rangle=Z(\theta')/Z(\theta)$, $\langle w^2\rangle=Z(2\theta'-\theta)/Z(\theta)$, and

$$K=\frac{Z(\theta')^2}{Z(\theta)\,Z(2\theta'-\theta)} .$$

This was tested by summing all $2^{16}$ configurations of a 16-site cell at $x=0.30$, with $\lambda$ moved from $(-0.040,-0.006,0.0035)$ to $(-0.055,-0.010,0.0080)$. The sums give $K=0.856$ and the weighted sample gives 0.852. The same test gives $\Phi=0.369$ by differentiating the enumerated composition and 0.363 by reweighting, a difference of 1.7%. Both agreements were required to be within 5%.

For small shifts, let $\kappa_1$ and $\kappa_2$ be the mean and variance of $\ln w$. Then $\ln\langle w\rangle\approx\kappa_1+\kappa_2/2$ and $\ln\langle w^2\rangle\approx2\kappa_1+2\kappa_2$, so

$$-\ln K\approx(2\kappa_1+2\kappa_2)-(2\kappa_1+\kappa_2)=\kappa_2=\mathrm{Var}(\ln w).$$

The cost is quadratic in the coefficient shift. It is also proportional to $N$ when correlations are short-ranged, because each $\ln Z$ is then extensive. At a fixed shift, $K$ therefore falls exponentially with cell size, and the shift that can be tolerated shrinks as $1/\sqrt N$.

## The worked case

The main cell has 216 sites, at $T=1000$ K ($kT=86.17$ meV) and $x=0.30$, so $m=-0.4$ and $1-m^2=0.84$. One reference run of 25,600 samples at the posterior mean gives $\Phi=0.492\pm0.003$. This standard error, 0.0028 before rounding, comes from 16 groups of chains and is itself uncertain by about a fifth. It is probably low: for $n$ independent samples of a nearly Gaussian $M$, the relative error of a variance is $\sqrt{2/n}$, which gives an error of $0.492\sqrt{2/25600}=0.0043$ in $\Phi$.

A mean-field estimate shows where this value comes from. There are 6 first-neighbour pairs, 3 second-neighbour pairs and 8 triangles per site. With uncorrelated spins the energy per site is $6J_1m^2+3J_2m^2+8J_3m^3$, apart from terms constant or linear in $m$. Its second derivative adds to that of the ideal entropy term:

$$\Phi_{\rm MF}=1+\frac{1-m^2}{kT}\,(12J_1+6J_2+48mJ_3).$$

With the posterior means,

$$\Phi_{\rm MF}=1+\frac{0.84}{86.17}(-40.6-4.4-9.8)=0.47 .$$

The simulated value is higher by about 0.03, the effect of the correlations that mean field omits. The formula also gives the right signs and rough sizes of the sensitivities:

| per meV | mean field | simulation |
|---|---|---|
| $d\Phi/dJ_1$ | 0.117 | 0.106 |
| $d\Phi/dJ_2$ | 0.058 | 0.056 |
| $d\Phi/dJ_3$ | −0.187 | −0.144 |

As $x\to0$ or $x\to1$ the prefactor $1-m^2$ vanishes and $\Phi_{\rm MF}\to1$. In this approximation, then, the effect of coefficient uncertainty vanishes in both dilute limits.

Reweighting the single run to 300 posterior draws gives a mean $\Phi$ of 0.491, a standard deviation of 0.026 and a 95% interval from 0.44 to 0.54. The relative standard deviation is 5.2%. Linear propagation, $\sqrt{g^T\Sigma_Jg}$ with $g$ the simulated sensitivities, gives 0.025, so here the response is nearly linear.

The covariances in $\Sigma_J$ cannot be dropped. Treating the three errors as independent would give

$$\sqrt{(0.106\times0.19)^2+(0.056\times0.29)^2+(0.144\times0.16)^2}\approx0.035,$$

about 40% too large relative to the full linear result. The training data constrain the combination that enters $\Phi$ better than the separate coefficients suggest.

The generating coefficients are known here, so the interval can be judged. They differ from the posterior means by $-0.12$, $+0.23$ and $-0.21$ meV. The simulated sensitivities turn this into a shift of $-0.012+0.013+0.031=+0.03$, hence $\Phi\approx0.52$, inside the interval.

The median $K$ over the draws is 0.985 and the smallest is 0.867. No draw fails a threshold of 0.5. The draw with the smallest $K$ was simulated independently: reweighting gives $0.443\pm0.003$ and the direct run $0.444\pm0.005$. The test required agreement within five combined standard errors. For this draw $\mathrm{Var}(\ln w)=0.149$ and $-\ln K=0.142$, so the quadratic estimate is good.

## Choosing the threshold and the cell

The threshold should keep the sampling error well below the posterior spread. Let $\epsilon_0$ be the error of the reference run, $\sigma_\Phi$ the spread and $f\sigma_\Phi$ the acceptable error. If a direct run at the draw would have about the same error $\epsilon_0$, the $1/\sqrt K$ rule gives

$$\frac{\epsilon_0}{\sqrt K}\le f\sigma_\Phi
\quad\Rightarrow\quad K_{\min}=\left(\frac{\epsilon_0}{f\sigma_\Phi}\right)^2 .$$

With the more cautious error estimate $\epsilon_0=0.0043$, $\sigma_\Phi=0.026$ and $f=1/4$, this is about 0.44. If the formula exceeds one, the run itself is too short and no threshold will help. The formula is a guide, not a bound: where the error of a particular draw matters, compute it from the weighted chains for that draw.

The measured $K$ can mislead at large shifts. When $J_1$ alone is moved by $-2.5$ meV, 13 posterior standard deviations, the $K$ measured from the sample drops to 0.12. A direct run of 25,600 independent samples at $\Phi=0.243$ would have an error of about $0.243\sqrt{2/25600}=0.0021$. The rule then predicts $0.0021/\sqrt{0.122}=0.006$, but the chains show 0.012. The rule is unreliable here, and the true $K$ is much smaller than the measured one. The average $\langle w^2\rangle$ is governed by the ensemble at $2\theta'-\theta$, where $J_1\approx-8.4$ meV and the cell is mostly B-rich. The reference run, at $x=0.30$, hardly visits such configurations, so the sample underestimates $\langle w^2\rangle$. At such a shift, neither the measured $K$ nor an error predicted from it should be relied on. A threshold of 0.5 rules out a shift as large as this one. It corresponds to a nominal error growth of $1/\sqrt{0.5}=1.4$, but for $\Phi$ the real growth depends on the direction of the shift, even where $K$ itself is measured correctly. $\Phi$ is built from a variance, and the ensemble at $2\theta'-\theta$ has a broader $M$ distribution than the target when the shift strengthens clustering, and a narrower one when it weakens it. In this cell, at $K\approx0.5$, the growth over a direct run is about 3 for $J_1$ moved by $-1.6$ meV, giving an error near 0.008 to 0.010 instead of $\epsilon_0/\sqrt K=0.006$. For shifts that weaken clustering it is only about 1.1 to 1.2.

A very small measured $K$ should not be read literally. For $n$ samples, $(\sum w)^2\ge\sum w^2$, so the measured fraction cannot fall below $1/n$, however small the true one is. A value near $1/n$ means that one configuration carries the result.

The cell should be no larger than $\Phi$ requires. For the hardest draw, cells of 64 and 216 sites give $K=0.958$ and $0.867$. The ratio of their logarithms is 3.30, against a ratio of sites of 3.38; the test allowed 25% for periodic images and sampling. Extrapolating the exponential law, this draw would reach $K=0.5$ near

$$N=216\times\frac{\ln2}{0.142}\approx1050 .$$

At the posterior mean the 64-site cell gives $\Phi=0.497\pm0.004$. This differs from the 216-site value by 0.005, which is about one combined standard error, so no size effect is resolved. Close to a critical point the correlation length grows, and this comparison must be repeated there.

## What to do with rejected draws

Draws below the threshold should not be deleted. They lie far from the reference in the metric $\tilde C$, and often far from it in $\Phi$ as well. The hardest draw here has $\Phi=0.443$, at the lower edge of the 95% interval. Deleting such draws trims the tails that the calculation is meant to find.

Instead, start a new reference run at a rejected draw, preferably one with many other rejected draws within a small distance $\delta\lambda^T\tilde C\delta\lambda$. Reweight the rejected draws from it, keep for each the result with the larger $K$, and repeat until all pass. In the present example no draw was rejected, so this procedure was not exercised.

## The basin that the weights cannot see

$K$ is computed from visited configurations. Suppose the reference chain stays in a region $A$, such as the B-rich side of a miscibility gap. Let $P_0(A)$ and $P_1(A)$ be the full probabilities of $A$ in the reference and target ensembles, and $Z_0$ and $Z_1$ their partition functions. The trapped chain measures

$$\langle w\rangle_{0|A}=\frac{\sum_Aq_0w}{\sum_Aq_0}=\frac{\sum_Aq_1}{\sum_Aq_0}=\frac{Z_1P_1(A)}{Z_0P_0(A)} .$$

A second run that samples the whole target ensemble measures the reverse average, $\langle1/w\rangle_1=\sum q_0/Z_1=Z_0/Z_1$. The unknown partition functions cancel in the product:

$$\langle w\rangle_{0|A}\,\langle1/w\rangle_1=\frac{P_1(A)}{P_0(A)} .$$

Full sampling gives one. The first example of the opening, evaluated by exact sums over configurations instead of an actual chain, is a 16-site cell with strong clustering, $\lambda_1=-0.15$, whose reference at $h=0$ is confined to $M>0$. The target has $h=-0.05$, which favours the other side. Within the basin $\ln w=-0.05M$ varies little, so the weights are nearly equal and $K=0.979$. The product is 0.38, and the visited basin holds only 19% of the target probability. By symmetry the basin held about half of the reference probability, and $0.19/0.5$ is indeed $0.38$.

For the strongly shifted $J_1$ the logarithm of the product is $-0.012$, close to the ideal zero. There the weights are uneven but no missing basin is indicated, which fits the agreement of the two values of $\Phi$. For the hardest posterior draw it is $-0.001$; the test required a magnitude below 0.06.

A product of one is necessary, not sufficient. If both runs are trapped in the same $A$, the reverse average becomes $Z_0P_0(A)/[Z_1P_1(A)]$ and the product is one although a basin is missing. The second run should therefore start from a different kind of configuration, for instance from the opposite composition. The comparison is worth one extra run at the accepted draw with the smallest $K$, and more wherever the histogram of $M$ is broad or double-peaked.

## How far the interval can be trusted

The parameters are round values chosen to represent an fcc solid solution with a clustering tendency. They are not a fit to any particular alloy, and $\Phi=0.49$ is not a prediction for one. The posterior covers coefficient errors within the chosen expansion. Real alloys also violate the model itself, and rough inputs give the scale of some neglected terms:

- An excess vibrational entropy $s\,k\,x(1-x)$ per site contributes $-Ts\,k\,x(1-x)$ to $g$ and hence $+2skT$ to $g''$. The change is $\Delta\Phi=2s\,x(1-x)$, or $+0.084$ for $s=0.2$.
- In a coherent composition gradient, a lattice mismatch $\eta$ and a biaxial modulus $Y$ add $2\eta^2Y\Omega$ to $g''$, with $\Omega=a^3/4$ the volume per atom. For $\eta=0.025$, $Y=200$ GPa and $a=0.36$ nm, $\Delta\Phi=+0.044$. This term is absent if dislocations relax the mismatch.
- A third-neighbour pair coefficient of $+0.1$ meV, added with the other coefficients held fixed, changes $\Phi$ by $+0.023$. Mean field, with 24 such neighbours, gives $0.84\times24\times0.1/86.17=0.023$. This is not the error made by leaving the term out of the fit, because the fitted $J_1$, $J_2$ and $J_3$ can then absorb much of its effect.
- For a vacancy formation energy of 1.2 eV, the vacancy fraction is about $10^{-6}$ if the formation entropy is neglected. An entropy of $1k$ to $3k$ raises it to at most about $2\times10^{-5}$, still too small to matter in the site balance, though vacancies carry the diffusion.

The vibrational term alone is three times the posterior standard deviation and 17% of $\Phi$. For an alloy with such an entropy, more training energies of the same kind would narrow the interval around a displaced value. Once the sampling error is small beside $\sigma_\Phi$, as it is here, effort is better spent on the missing physics than on a stricter $K_{\min}$. The full numerical output follows this text.

## Values computed for the example and the checks

```
16-site cell: Phi enumerated 0.3694, reweighted 0.3632
16-site cell: Kish from Z 0.8559, from sample 0.8519
Trapped chain: Kish 0.9789, closure product 0.3824
Trapped chain: target probability of visited basin 0.1905
Temperature 1000 K, kT 86.173 meV, x_B 0.30
Training: 40 structures, noise 1.5 meV/site, reduced chi2 1.084
Prior sd (V0, Vp, J1, J2, J3): [100. 100.  10.  10.  10.] meV
V0: generating 20.00, posterior 19.356 +- 0.292 meV
Vp: generating 5.00, posterior 4.713 +- 0.760 meV
J1: generating -3.50, posterior -3.383 +- 0.191 meV
J2: generating -0.50, posterior -0.731 +- 0.294 meV
J3: generating 0.30, posterior 0.512 +- 0.160 meV
Main cell 216 sites, 128 chains, 25600 samples per run
Phi at posterior mean 0.4919 +- 0.0028 (sampling error)
Draws 300, Kish threshold 0.5, failed on first run 0
First-run Kish: median 0.985, minimum 0.867
Extra reference runs 0, final minimum Kish 0.867
Posterior Phi: mean 0.4911, sd 0.0258
Posterior Phi: 95% interval 0.4439 to 0.5419
Relative sd of Phi 5.2 %
Failed draws discarded: mean 0.4911, sd 0.0258
dPhi/dJ1, dPhi/dJ2, dPhi/dJ3: [ 0.1055  0.0559 -0.1442] per meV
Linear propagation: sd 0.0253
Hardest accepted draw: J = [-3.805 -0.041  0.827] meV, Kish 0.867
  Phi reweighted 0.4430 +- 0.0029, direct 0.4435 +- 0.0052
  log closure -0.0014
  variance of ln w 0.149, -ln Kish 0.142
J1 shifted by -2.5 meV: Kish 0.1221, log closure -0.012
  Phi reweighted 0.2417 +- 0.0122, direct 0.2434 +- 0.0025
64 sites: Kish 0.958; ln Kish ratio 3.297, site ratio 3.375
64 sites: Phi 0.4969 +- 0.0044
Third-shell pair 0.1 meV: change of Phi +0.0231
Excess vibrational entropy 0.2 k x(1-x): change +0.0840
Coherency inputs: mismatch 0.025, modulus 200 GPa, a 0.36 nm
Coherency strain: change of Phi +0.0444
Vacancy fraction for 1.2 eV: 9.0e-07
```
